# Dissolved oxygen in a 5 nm silicon oxide: spacing and averages: a numerical check

```python
"""
Dissolved O2 in a thin SiO2 film: spacing, statistics and growth.
Result under test: for areal density n the square holding one molecule has
side 1/sqrt(n), and the mean lateral nearest distance is 1/(2 sqrt(n)).
Independent molecules have Poisson counts whose mean follows the continuum
diffusion-reaction solution, and time averaging reduces the count noise.
Symbols: C* solubility, x thickness, D diffusivity, k interface rate constant,
beta = k x / D, N1 = SiO2 units per volume (one O2 consumed per unit),
tau = correlation time of the number of molecules in a patch.
"""
import numpy as np
from scipy.constants import N_A
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)


def interface_fraction(beta):
    """Interface concentration divided by C*."""
    return 1 / (1 + beta)


def mean_fraction(beta):
    """Depth-averaged concentration divided by C*."""
    return (1 + beta / 2) / (1 + beta)


def correlation_factor(beta):
    """tau in units of x^2/D: exit time averaged over the steady profile."""
    a = (1 + beta / 2) / (1 + beta)
    b = beta / (1 + beta)
    return (a / 2 - 1 / 6 - b * (a / 3 - 1 / 8)) / (1 - b / 2)


# ---------- example parameters
# Rough rate constants for dry O2 at 1 atm and 1000 C on (111) silicon;
# on (100) silicon B/A is about 1.7 times smaller.
solubility = 5.2e16                  # cm^-3
x_nm = 5.0
x = x_nm * 1e-7                      # cm
B_um2_h, BA_um_h = 0.012, 0.07
density, molar_mass = 2.2, 60.08     # g/cm^3, g/mol for SiO2
N1 = density * N_A / molar_mass      # cm^-3
B = B_um2_h * 1e-8 / 3600            # cm^2/s
BA = BA_um_h * 1e-4 / 3600           # cm/s
D = B * N1 / (2 * solubility)
k = BA * N1 / solubility
beta = k * x / D

n0 = solubility * x
s0 = 1e7 / np.sqrt(n0)               # nm
n = n0 * mean_fraction(beta)
s = 1e7 / np.sqrt(n)                 # nm
bulk_spacing = 1e7 * solubility ** (-1 / 3)

# ---------- test: random points in a slab, neighbours found by search
number = 100000
side = np.sqrt(number / (n * 1e-14))             # nm
points = np.column_stack([rng.random(number) * side,
                          rng.random(number) * side,
                          rng.random(number) * x_nm])
lateral = cKDTree(points[:, :2], boxsize=side).query(points[:, :2], k=2)[0]
# the period in depth is so long that no wrapping occurs there
full = cKDTree(points, boxsize=[side, side, side]).query(points, k=2)[0]
near_lateral, near_full = lateral[:, 1].mean(), full[:, 1].mean()
assert abs(near_lateral / (s / 2) - 1) < 0.01

# ---------- test: independent hopping molecules in separate columns
# Node 0 is the gas-side reservoir; node M is a half cell at the interface.
columns, M, hop, c0, test_beta = 8000, 8, 0.25, 0.5, 1.0
react = hop * test_beta / M
injected = round(hop * c0 * columns)
relax_steps, window = 800, 3000
column = np.repeat(np.arange(columns), 3)        # exactly three in each
node = np.full(column.size, M // 2)
occupancy = np.zeros(M + 1)
count_sum = np.zeros(columns)
arrivals = np.zeros(columns)
fano_samples, empty_samples = [], []
for step in range(relax_steps + window):
    u = rng.random(node.size)
    at_interface = node == M
    left = u < np.where(at_interface, 2 * hop, hop)
    limit = np.where(at_interface, 2 * hop + 2 * react, 2 * hop)
    right = (~left) & (u < limit)
    reacted = column[right & at_interface]
    node = node - left.astype(int) + right.astype(int)
    keep = (node > 0) & (node <= M)
    node = np.concatenate([node[keep], np.ones(injected, dtype=int)])
    column = np.concatenate([column[keep],
                             rng.integers(0, columns, injected)])
    if step >= relax_steps:
        counts = np.bincount(column, minlength=columns)
        count_sum += counts
        arrivals += np.bincount(reacted, minlength=columns)
        occupancy += np.bincount(node, minlength=M + 1)
        if step % 250 == 0:
            fano_samples.append(counts.var() / counts.mean())
            empty_samples.append(np.mean(counts == 0))

profile = occupancy / (window * columns)
profile[M] *= 2                                  # half cell
profile[0] = c0
depth = np.arange(M + 1) / M
predicted = c0 * (1 - depth * (1 - interface_fraction(test_beta)))
assert np.max(np.abs(profile / predicted - 1)) < 0.04
sim_mean = (profile.sum() - (profile[0] + profile[M]) / 2) / (M * c0)
assert abs(sim_mean / mean_fraction(test_beta) - 1) < 0.02
fano = np.mean(fano_samples)
assert abs(fano - 1) < 0.04
# the lattice count omits the half cell next to the reservoir
lattice_mean = c0 * M * mean_fraction(test_beta) - c0 / 2
empty_sim, empty_formula = np.mean(empty_samples), np.exp(-lattice_mean)
assert abs(empty_sim / empty_formula - 1) < 0.08
arrival_formula = react * c0 * interface_fraction(test_beta) * window
assert abs(arrivals.mean() / arrival_formula - 1) < 0.03
arrival_fano = arrivals.var() / arrivals.mean()
assert abs(arrival_fano - 1) < 0.07
# finite window, time step and lattice lower this variance by some percent
tau_steps = correlation_factor(test_beta) * M**2 / hop
var_formula = 2 * c0 * M * mean_fraction(test_beta) * tau_steps / window
var_sim = (count_sum / window).var()
assert abs(var_sim / var_formula - 1) < 0.12

# ---------- worked numbers for statistics and growth
patch_nm = 100.0
N_patch = n * (patch_nm * 1e-7) ** 2
side_one_percent = s * 100 / 1000                # um, holds 1e4 molecules
tau = correlation_factor(beta) * x**2 / D
spread_nm = np.sqrt(4 * D * tau) * 1e7
flux = k * solubility * interface_fraction(beta)
velocity = flux / N1
layer = N1 ** (-1 / 3)
layer_time = layer / velocity
cell_arrivals = flux * layer_time / n
count_noise = np.sqrt(2 * tau / layer_time)

# ---------- sizes of neglected effects
s_dead = s * np.sqrt(x_nm / (x_nm - 1.0))


def k_for_rate(factor):
    """Multiplier of k that raises the actual flux by the given factor."""
    return factor / (1 + beta - factor * beta)


beta_fast = beta * k_for_rate(3.0)
assert abs(beta_fast * interface_fraction(beta_fast)
           / (beta * interface_fraction(beta)) - 3) < 1e-10
s_fast = 1e7 / np.sqrt(n0 * mean_fraction(beta_fast))
close_pairs = solubility * 4 * np.pi / 3 * (1e-7) ** 3
assert bulk_spacing > x_nm and spread_nm < s

print(f"Solubility C*: {solubility:.2e} cm^-3")
print(f"Oxide thickness x: {x_nm:.1f} nm")
print(f"Rough B: {B_um2_h:.3f} um^2/h")
print(f"Rough B/A: {BA_um_h:.3f} um/h")
print(f"SiO2 mass density: {density:.2f} g/cm^3")
print(f"SiO2 molar mass: {molar_mass:.2f} g/mol")
print(f"SiO2 units N1: {N1:.3e} cm^-3")
print(f"Diffusivity D: {D:.2e} cm^2/s")
print(f"Interface rate constant k: {k:.2e} cm/s")
print(f"beta = kx/D: {beta:.4f} (no unit)")
print(f"Bulk spacing C*^(-1/3): {bulk_spacing:.1f} nm")
print(f"Uniform areal density: {n0:.2e} cm^-2")
print(f"Uniform one-molecule square side: {s0:.1f} nm")
print(f"C_i/C*: {interface_fraction(beta):.3f} (no unit)")
print(f"Mean C/C*: {mean_fraction(beta):.3f} (no unit)")
print(f"Areal density with reaction: {n:.2e} cm^-2")
print(f"Square side with reaction: {s:.1f} nm")
print(f"Mean nearest lateral distance, formula: {s/2:.1f} nm")
print(f"Same, random points: {near_lateral:.1f} nm")
print(f"Nearest distance including depth: {near_full:.1f} nm")
print(f"Mean number in 100 nm square: {N_patch:.2f}")
print(f"Relative spread there: {100/np.sqrt(N_patch):.0f} %")
print(f"Chance that square is empty: {100*np.exp(-N_patch):.1f} %")
print(f"Square side for 1 % spread: {side_one_percent:.2f} um")
print(f"Diffusion time x^2/D: {x**2/D*1e6:.1f} us")
print(f"Correlation time tau: {tau*1e6:.1f} us")
print(f"Lateral spread sqrt(4 D tau): {spread_nm:.1f} nm")
print(f"Growth flux: {flux:.2e} cm^-2 s^-1")
print(f"Growth rate: {velocity*1e7:.4f} nm/s")
print(f"One oxide layer: {layer*1e7:.3f} nm")
print(f"Time per layer: {layer_time:.1f} s")
print(f"Arrivals per one-molecule square: {cell_arrivals:.2e}")
print(f"Arrival noise there: {100/np.sqrt(cell_arrivals):.2f} %")
print(f"Time-averaged count noise there: {100*count_noise:.2f} %")
print(f"N1/C*: {N1/solubility:.2e} (no unit)")
print(f"Side, 1 nm layer without O2: {s_dead:.1f} nm")
print(f"Side, growth 3 times faster: {s_fast:.1f} nm")
print(f"Side, solubility doubled: {s/np.sqrt(2):.1f} nm (beta fixed)")
print(f"Side, solubility halved: {s*np.sqrt(2):.1f} nm (beta fixed)")
print(f"Side at 0.1 atm: {s*np.sqrt(10):.0f} nm")
print(f"Expected others within 1 nm: {close_pairs:.1e}")
print(f"Interface motion v x/D: {velocity*x/D:.1e} (no unit)")
print(f"Test beta: {test_beta:.1f} (no unit)")
print(f"Test mean C/C*, simulation: {sim_mean:.3f}")
print(f"Test mean C/C*, formula: {mean_fraction(test_beta):.3f}")
print(f"Test count variance/mean: {fano:.3f}")
print(f"Test empty chance, simulation: {empty_sim:.4f}")
print(f"Test empty chance, formula: {empty_formula:.4f}")
print(f"Test arrivals, simulation: {arrivals.mean():.2f}")
print(f"Test arrivals, formula: {arrival_formula:.2f}")
print(f"Test arrival variance/mean: {arrival_fano:.3f}")
print(f"Test time-average variance, simulation: {var_sim:.4f}")
print(f"Test time-average variance, formula: {var_formula:.4f}")
print("success")
```

Printed output:

```
Solubility C*: 5.20e+16 cm^-3
Oxide thickness x: 5.0 nm
Rough B: 0.012 um^2/h
Rough B/A: 0.070 um/h
SiO2 mass density: 2.20 g/cm^3
SiO2 molar mass: 60.08 g/mol
SiO2 units N1: 2.205e+22 cm^-3
Diffusivity D: 7.07e-09 cm^2/s
Interface rate constant k: 8.25e-04 cm/s
beta = kx/D: 0.0583 (no unit)
Bulk spacing C*^(-1/3): 26.8 nm
Uniform areal density: 2.60e+10 cm^-2
Uniform one-molecule square side: 62.0 nm
C_i/C*: 0.945 (no unit)
Mean C/C*: 0.972 (no unit)
Areal density with reaction: 2.53e+10 cm^-2
Square side with reaction: 62.9 nm
Mean nearest lateral distance, formula: 31.4 nm
Same, random points: 31.4 nm
Nearest distance including depth: 31.5 nm
Mean number in 100 nm square: 2.53
Relative spread there: 63 %
Chance that square is empty: 8.0 %
Square side for 1 % spread: 6.29 um
Diffusion time x^2/D: 35.4 us
Correlation time tau: 11.2 us
Lateral spread sqrt(4 D tau): 5.6 nm
Growth flux: 4.05e+13 cm^-2 s^-1
Growth rate: 0.0184 nm/s
One oxide layer: 0.357 nm
Time per layer: 19.4 s
Arrivals per one-molecule square: 3.11e+04
Arrival noise there: 0.57 %
Time-averaged count noise there: 0.11 %
N1/C*: 4.24e+05 (no unit)
Side, 1 nm layer without O2: 70.3 nm
Side, growth 3 times faster: 64.8 nm
Side, solubility doubled: 44.5 nm (beta fixed)
Side, solubility halved: 88.9 nm (beta fixed)
Side at 0.1 atm: 199 nm
Expected others within 1 nm: 2.2e-04
Interface motion v x/D: 1.3e-07 (no unit)
Test beta: 1.0 (no unit)
Test mean C/C*, simulation: 0.750
Test mean C/C*, formula: 0.750
Test count variance/mean: 1.011
Test empty chance, simulation: 0.0636
Test empty chance, formula: 0.0639
Test arrivals, simulation: 23.53
Test arrivals, formula: 23.44
Test arrival variance/mean: 0.989
Test time-average variance, simulation: 0.0951
Test time-average variance, formula: 0.0996
success
```
